# Linear and two-photon absorption of femtosecond pulses in silicon: test program

```python
"""Linear and two-photon absorption of a femtosecond pulse in silicon.

Result under test: dI/dz = -alpha*I - beta*I**2 has the solution
    I(z) = I0*exp(-alpha*z) / (1 + x*(1 - exp(-alpha*z))),  x = beta*I0/alpha.
Both processes deposit equal power per volume at the surface when x = 1, and
equal power summed over all depths when x = 2*ln(1+x), whose positive root is
    x = -1 - 2*W(-exp(-1/2)/2), W being the lower real Lambert branch.

I: intensity inside the sample (GW/cm2); I0: its value just below the surface;
z: depth (cm); alpha: linear coefficient (1/cm); beta: two-photon coefficient
(cm/GW). Scaled quantities: u = beta*I/alpha, s = alpha*z, and time in units of
the pulse duration (full width at half maximum of the intensity).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import (cumulative_trapezoid, quad, solve_ivp, trapezoid)
from scipy.optimize import brentq
from scipy.special import lambertw

# Rough typical inputs for silicon at 800 nm
wavelength_nm = 800.0
alpha = 1000.0            # 1/cm
beta = 2.0                # cm/GW
index = 3.7
duration_fs = 30.0
long_duration_fs = 100.0
optical_mass = 0.2        # in electron masses, dense electron-hole plasma
collision_fs = 1.0        # Drude collision time
auger = 4e-31             # cm6/s
heat_capacity = 2.0       # J/(cm3 K)
latent_heat = 4000.0      # J/cm3
melting_K, start_K = 1685.0, 300.0


def intensity(z, surface, a=alpha, b=beta):
    decay = np.exp(-a * z)
    return surface * decay / (1 + b * surface / a * (1 - decay))


# ---- closed profile against direct integration of the equation ----
depths = np.linspace(0, 4 / alpha, 30)
for surface in (20.0, 500.0, 5000.0):
    run = solve_ivp(lambda z, I: -alpha * I - beta * I**2, (0, depths[-1]),
                    [surface], t_eval=depths, rtol=1e-10, atol=1e-10)
    assert np.allclose(run.y[0], intensity(depths, surface), rtol=1e-6)
assert np.allclose(intensity(depths, 500.0, b=1e-9),
                   500.0 * np.exp(-alpha * depths), rtol=1e-6)
assert np.allclose(intensity(depths, 500.0, a=1e-4),
                   500.0 / (1 + beta * 500.0 * depths), rtol=1e-5)


# ---- energy deposited over all depths, from the scaled equation ----
def deposits(x):
    run = solve_ivp(lambda s, y: [-y[0] - y[0]**2, y[0], y[0]**2],
                    (0, 40), [x, 0, 0], rtol=1e-10, atol=1e-13)
    return run.y[1, -1], run.y[2, -1]


for x in (0.01, 1.0, 8.0):
    linear, two_photon = deposits(x)
    assert abs(linear / np.log1p(x) - 1) < 1e-6
    assert abs(two_photon / (x - np.log1p(x)) - 1) < 1e-5
linear, two_photon = deposits(0.01)
assert abs(two_photon / linear / (0.01 / 2) - 1) < 0.01

x_depth = float((-1 - 2 * lambertw(-np.exp(-0.5) / 2, k=-1)).real)
x_found = brentq(lambda x: np.subtract(*deposits(x)), 1.0, 6.0)
assert abs(x_found / x_depth - 1) < 1e-6

# ---- equality at the surface: energy left in a thin top layer ----
I_local = alpha / beta
I_depth = x_depth * I_local
layer = 1e-3 / alpha
layer_linear = quad(lambda z: alpha * intensity(z, I_local), 0, layer)[0]
layer_two = quad(lambda z: beta * intensity(z, I_local)**2, 0, layer)[0]
assert abs(layer_two / layer_linear - 1) < 2e-3   # finite layer thickness

# ---- depth at which linear absorption takes over ----
z_change = np.log(2 * x_depth / (1 + x_depth)) / alpha
z_found = brentq(lambda z: beta * intensity(z, I_depth) - alpha, 0, 3 / alpha)
assert abs(z_found / z_change - 1) < 1e-6

# ---- Gaussian pulse without free-carrier absorption ----
time = np.linspace(-2.5, 2.5, 301)
shape = np.exp(-4 * np.log(2) * time**2)


def gauss(t):
    return np.exp(-4 * np.log(2) * t**2)


x_gauss_surface = brentq(
    lambda x: quad(lambda t: x * gauss(t) - (x * gauss(t))**2, -3, 3)[0],
    0.5, 4.0)
assert abs(x_gauss_surface / np.sqrt(2) - 1) < 1e-6
x_gauss_depth = brentq(
    lambda x: quad(lambda t: x * gauss(t) - 2 * np.log1p(x * gauss(t)),
                   -3, 3)[0], 2.0, 12.0)

# ---- Drude cross section of the carriers, from the complex index ----
omega = 2 * np.pi * const.c / (wavelength_nm * 1e-9)
photon_J = const.hbar * omega
collision = collision_fs * 1e-15
mass = optical_mass * const.m_e


def complex_index(density_cm3):
    plasma_sq = density_cm3 * 1e6 * const.e**2 / (const.epsilon_0 * mass)
    return np.sqrt(index**2 - plasma_sq / (omega * (omega + 1j / collision)))


def reflectivity(n):
    return abs((n - 1) / (n + 1))**2


sigma = 1e4 * const.e**2 * collision / (
    mass * const.epsilon_0 * index * const.c * (1 + (omega * collision)**2))
sigma_index = 2 * omega / const.c * complex_index(1e18).imag / 100 / 1e18
assert abs(sigma_index / sigma - 1) < 2e-3


# ---- pulse with free-carrier absorption ----
# sigma is the low-density cross section. At its crossing the long pulse leaves
# too many carriers at the surface for sigma*N to hold, and more energy than
# melting needs, so that case solves the equations outside their range.
def carrier_strength(fwhm_fs):
    """Scales the carrier absorption sigma*N/alpha in scaled units."""
    return sigma * I_local * 1e9 * fwhm_fs * 1e-15 / photon_J


def carrier_ratio(u, strength):
    """sigma*N/alpha; one pair per photon (linear) or per two photons."""
    return strength * cumulative_trapezoid(u + u**2 / 2, time, initial=0)


def march_in_depth(x, strength):
    """Time-integrated linear, two-photon and carrier deposits."""
    def slope(s, y):
        u = y[:-3]
        extra = carrier_ratio(u, strength)
        return np.concatenate([-u * (1 + u + extra),
                               [trapezoid(u, time), trapezoid(u**2, time),
                                trapezoid(u * extra, time)]])
    start = np.concatenate([x * shape, np.zeros(3)])
    return solve_ivp(slope, (0, 20), start, rtol=1e-7, atol=1e-9).y[-3:, -1]


def march_in_time(x, strength):
    """Same deposits, solving the whole depth profile at each instant."""
    s = 20 * np.linspace(0, 1, 2500)**2
    step = time[1] - time[0]
    extra, old_rate = np.zeros_like(s), np.zeros_like(s)
    powers = []
    for u0 in x * shape:
        trial = extra + step * old_rate
        damping = np.exp(-cumulative_trapezoid(1 + trial, s, initial=0))
        u = u0 * damping / (1 + u0 * cumulative_trapezoid(damping, s,
                                                          initial=0))
        rate = strength * (u + u**2 / 2)
        extra = extra + step * (old_rate + rate) / 2
        old_rate = rate
        powers.append([trapezoid(u, s), trapezoid(u**2, s),
                       trapezoid(u * extra, s)])
    return trapezoid(np.array(powers), time, axis=0)


no_carriers = march_in_depth(x_gauss_depth, 0.0)
assert abs(no_carriers[1] / no_carriers[0] - 1) < 1e-4


def crossing_with_carriers(fwhm_fs):
    strength = carrier_strength(fwhm_fs)

    def imbalance(x):
        lin, two, _ = march_in_depth(x, strength)
        return (two - lin) / x
    return brentq(imbalance, 1.0, 30.0, xtol=1e-5)


x_short = crossing_with_carriers(duration_fs)
x_long = crossing_with_carriers(long_duration_fs)
parts_short = march_in_depth(x_short, carrier_strength(duration_fs))
parts_long = march_in_depth(x_long, carrier_strength(long_duration_fs))
assert np.allclose(march_in_time(x_short, carrier_strength(duration_fs)),
                   parts_short, rtol=0.01)   # finite time step

# ---- state of the surface after the short pulse at its crossing ----
u_surface = x_short * shape
ratio_surface = carrier_ratio(u_surface, carrier_strength(duration_fs))
density = ratio_surface[-1] * alpha / sigma
fluence_unit = I_local * 1e9 * duration_fs * 1e-15        # J/cm2
fluence = fluence_unit * trapezoid(u_surface, time)
heat = alpha * fluence_unit * trapezoid(
    u_surface * (1 + u_surface + ratio_surface), time)    # J/cm3
melt_energy = heat_capacity * (melting_K - start_K) + latent_heat
R_cold = reflectivity(index)
R_hot = reflectivity(complex_index(density))
auger_ps = 1e12 / (auger * density**2)

print("INPUTS (rough, silicon)")
print(f"wavelength = {wavelength_nm:.0f} nm")
print(f"photon energy = {photon_J / const.e:.3f} eV")
print(f"alpha = {alpha:.0f} /cm, 1/alpha = {1e4 / alpha:.1f} um")
print(f"beta = {beta:.1f} cm/GW")
print(f"refractive index = {index:.1f}, reflectivity = {R_cold:.3f}")
print(f"pulse durations = {duration_fs:.0f} and {long_duration_fs:.0f} fs")
print(f"optical mass = {optical_mass:.1f} m_e")
print(f"collision time = {collision_fs:.1f} fs")
print(f"Auger coefficient = {auger:.0e} cm6/s")
print(f"heat capacity = {heat_capacity:.1f} J/(cm3 K)")
print(f"latent heat = {latent_heat:.0f} J/cm3")
print(f"start, melting temperature = {start_K:.0f}, {melting_K:.0f} K")
print("STEADY INTENSITY")
print(f"surface crossing, inside = {I_local:.0f} GW/cm2")
print(f"surface crossing, incident = {I_local / (1 - R_cold):.0f} GW/cm2")
print(f"depth crossing, x = {x_depth:.4f}")
print(f"depth crossing, inside = {I_depth:.0f} GW/cm2")
print(f"depth crossing, incident = {I_depth / (1 - R_cold):.0f} GW/cm2")
share = 1 - np.log1p(1.0)
print(f"two-photon share of total at x = 1: {100 * share:.1f} %")
print(f"linear takes over below {1e4 * z_change:.2f} um (depth crossing)")
print("PROFILE at depth crossing: z, I, I with beta = 0 (GW/cm2)")
for z_um in (0, 1, 2, 5, 10, 20):
    z = z_um * 1e-4
    print(f"{z_um:3d} um {intensity(z, I_depth):8.1f}"
          f" {I_depth * np.exp(-alpha * z):8.1f}")
print("GAUSSIAN PULSE, peak values inside, no carrier absorption")
print(f"surface crossing: x = {x_gauss_surface:.4f},"
      f" {x_gauss_surface * I_local:.0f} GW/cm2")
print(f"depth crossing: x = {x_gauss_depth:.4f},"
      f" {x_gauss_depth * I_local:.0f} GW/cm2")
print("GAUSSIAN PULSE, depth crossing with carriers (long pulse out of range)")
print(f"low-density carrier cross section = {sigma:.2e} cm2")
for fwhm, x, parts in ((duration_fs, x_short, parts_short),
                       (long_duration_fs, x_long, parts_long)):
    print(f"{fwhm:.0f} fs: x = {x:.3f}, peak {x * I_local:.0f} GW/cm2")
    print(f"{fwhm:.0f} fs: carriers take {100 * parts[2] / sum(parts):.1f} %")
print(f"SURFACE after the {duration_fs:.0f} fs pulse at that crossing")
print(f"fluence inside = {1e3 * fluence:.1f} mJ/cm2")
print(f"carrier density = {density:.2e} /cm3")
print(f"carrier absorption at pulse end = {sigma * density:.0f} /cm")
print(f"reflectivity at pulse end = {R_hot:.3f}")
print(f"Auger time = {auger_ps:.1f} ps")
print(f"deposited energy = {heat:.0f} J/cm3")
print(f"temperature rise if all becomes heat = {heat / heat_capacity:.0f} K")
print(f"energy needed to melt = {melt_energy:.0f} J/cm3")
print(f"deposited / needed to melt = {heat / melt_energy:.3f}")
print("no test failed")
```

Running it gives:

```
INPUTS (rough, silicon)
wavelength = 800 nm
photon energy = 1.550 eV
alpha = 1000 /cm, 1/alpha = 10.0 um
beta = 2.0 cm/GW
refractive index = 3.7, reflectivity = 0.330
pulse durations = 30 and 100 fs
optical mass = 0.2 m_e
collision time = 1.0 fs
Auger coefficient = 4e-31 cm6/s
heat capacity = 2.0 J/(cm3 K)
latent heat = 4000 J/cm3
start, melting temperature = 300, 1685 K
STEADY INTENSITY
surface crossing, inside = 500 GW/cm2
surface crossing, incident = 746 GW/cm2
depth crossing, x = 2.5129
depth crossing, inside = 1256 GW/cm2
depth crossing, incident = 1875 GW/cm2
two-photon share of total at x = 1: 30.7 %
linear takes over below 3.58 um (depth crossing)
PROFILE at depth crossing: z, I, I with beta = 0 (GW/cm2)
  0 um   1256.4   1256.4
  1 um    917.5   1136.9
  2 um    706.8   1028.7
  5 um    383.2    762.1
 10 um    178.6    462.2
 20 um     53.6    170.0
GAUSSIAN PULSE, peak values inside, no carrier absorption
surface crossing: x = 1.4142, 707 GW/cm2
depth crossing: x = 4.0282, 2014 GW/cm2
GAUSSIAN PULSE, depth crossing with carriers (long pulse out of range)
low-density carrier cross section = 2.19e-17 cm2
30 fs: x = 5.112, peak 2556 GW/cm2
30 fs: carriers take 50.2 %
100 fs: x = 6.724, peak 3362 GW/cm2
100 fs: carriers take 77.8 %
SURFACE after the 30 fs pulse at that crossing
fluence inside = 81.6 mJ/cm2
carrier density = 9.23e+20 /cm3
carrier absorption at pulse end = 20232 /cm
reflectivity at pulse end = 0.297
Auger time = 2.9 ps
deposited energy = 1202 J/cm3
temperature rise if all becomes heat = 601 K
energy needed to melt = 6770 J/cm3
deposited / needed to melt = 0.178
no test failed
```
